Dear colleague,

A gold film shorted to silicon can lift it over its passivation peak without an external source if the gold area is large enough. Write $r=A_{\mathrm M}/A_{\mathrm{Si}}$ for the ratio of the wetted areas of metal and silicon. For silicon that starts in the active state, I derive a necessary condition, set by the currents at the peak, and then the condition that is also sufficient.

\section*{Premises and signs}

The electrode potential $E$ is that of the solid against a fixed reference electrode in the bath, and a more positive $E$ is more oxidising. The premises are these.

\begin{enumerate}
\item The silicon is p-type and joined to the gold by an ohmic contact. Voltage drops in the contact, the solids and the solution are set to zero, so both surfaces share one potential $E$.
\item The silicon carries a net anodic current density $j_{\mathrm{Si}}(E)$, counted positive. It refers to the complete bath, so any reduction on the silicon itself is already subtracted. It is zero at the open-circuit potential $E_0$ and positive above it. It has its largest value $j_{\mathrm p}$ at $E_{\mathrm p}>E_0$, falls to $j_{\mathrm{pass}}>0$ at $E_{\mathrm F}>E_{\mathrm p}$, and stays there at higher potentials. On this plateau an oxide film covers the surface, which is the etch stop meant here.
\item The gold carries a net cathodic current density of magnitude $j_{\mathrm c}(E)>0$. It never increases with $E$, and it tends to zero at high $E$.
\item The oxide film follows the potential without delay, so $j_{\mathrm{Si}}$ is a single-valued function of $E$. Both current densities are uniform over their areas.
\item The two interfaces have a total differential capacitance $C(E)>0$. The functions $C$, $j_{\mathrm{Si}}$ and $j_{\mathrm c}$ are Lipschitz continuous.
\item No external current flows, and the shorted pair starts at $E_0$.
\end{enumerate}

\section*{Charge balance}

Let $Q$ be the charge on the solid side of the two interfaces. Oxidation of silicon leaves electrons in the solid and lowers $Q$ at the rate $A_{\mathrm{Si}}j_{\mathrm{Si}}$. Reduction on gold removes electrons from the solid and raises $Q$ at the rate $A_{\mathrm M}j_{\mathrm c}$. With $dQ=C\,dE$ this gives
\begin{equation}
C(E)\,\frac{dE}{dt}=A_{\mathrm M}j_{\mathrm c}(E)-A_{\mathrm{Si}}j_{\mathrm{Si}}(E).
\label{balance}
\end{equation}
Now divide the silicon current density by that of the gold at the same potential,
\begin{equation}
\rho(E)=\frac{j_{\mathrm{Si}}(E)}{j_{\mathrm c}(E)},
\label{rho}
\end{equation}
so that the balance becomes
\begin{equation}
C(E)\,\frac{dE}{dt}=A_{\mathrm{Si}}\,j_{\mathrm c}(E)\,\bigl[r-\rho(E)\bigr].
\label{motion}
\end{equation}
The factors in front of the bracket are positive. The potential therefore rises where $r>\rho(E)$, falls where $r<\rho(E)$, and rests where $r=\rho(E)$.

\section*{The condition at the peak}

Suppose that $r\le\rho(E_1)$ at some $E_1>E_0$. If $r=\rho(E_1)$, the constant $E=E_1$ solves \eqref{motion}. Solutions are unique by Lipschitz continuity, so a solution that starts below $E_1$ cannot reach it in finite time. If $r<\rho(E_1)$, the right-hand side is negative at $E_1$, whereas a first arrival from below needs $dE/dt\ge0$. In both cases $E_1$ is a barrier.

Taking $E_1=E_{\mathrm p}$ gives the condition for crossing the peak,
\begin{equation}
\frac{A_{\mathrm M}}{A_{\mathrm{Si}}}>r_{\mathrm p},\qquad
r_{\mathrm p}=\frac{j_{\mathrm p}}{j_{\mathrm c}(E_{\mathrm p})}.
\label{peak}
\end{equation}
It is necessary for passivation from the active state. It is also sufficient for reaching and crossing the peak: for $E_0\le E\le E_{\mathrm p}$ we have $j_{\mathrm{Si}}(E)\le j_{\mathrm p}$ and $j_{\mathrm c}(E)\ge j_{\mathrm c}(E_{\mathrm p})$, hence $\rho(E)\le r_{\mathrm p}<r$, and the potential rises all the way.

\section*{The condition for complete passivation}

Beyond the peak the silicon current falls, but the gold current may fall too. The barrier argument applies at every potential up to $E_{\mathrm F}$, so the threshold is
\begin{equation}
r_*=\max_{E_0\le E\le E_{\mathrm F}}\frac{j_{\mathrm{Si}}(E)}{j_{\mathrm c}(E)}.
\label{full}
\end{equation}
If $r\le r_*$, the point of the maximum is a barrier, and the pair does not reach $E_{\mathrm F}$ in finite time. If $r>r_*$, the right-hand side of \eqref{motion} is continuous and positive on the closed interval from $E_0$ to $E_{\mathrm F}$. It then has a positive minimum there, and the potential reaches $E_{\mathrm F}$ in finite time. At that point $rj_{\mathrm c}(E_{\mathrm F})>j_{\mathrm{pass}}$, while $j_{\mathrm c}$ tends to zero at higher potentials. A rest point with $rj_{\mathrm c}=j_{\mathrm{pass}}$ therefore exists on the plateau, and the pair approaches the first one it meets. Thus $r>r_*$ is necessary and sufficient.

The two thresholds can be compared without a detailed model. We have just seen that $\rho\le r_{\mathrm p}$ below the peak, so the maximum in \eqref{full} can be sought between $E_{\mathrm p}$ and $E_{\mathrm F}$. There $j_{\mathrm{Si}}\le j_{\mathrm p}$ and $j_{\mathrm c}(E)\ge j_{\mathrm c}(E_{\mathrm F})$, which gives
\begin{equation}
\frac{j_{\mathrm p}}{j_{\mathrm c}(E_{\mathrm p})}\le r_*\le
\frac{j_{\mathrm p}}{j_{\mathrm c}(E_{\mathrm F})}.
\label{bracket}
\end{equation}
If the gold current is constant from $E_{\mathrm p}$ to $E_{\mathrm F}$, the two bounds coincide and \eqref{peak} is the full criterion. If both curves are differentiable at the peak, then $j_{\mathrm{Si}}'(E_{\mathrm p})=0$ and
\begin{equation}
\rho'(E_{\mathrm p})=-\frac{j_{\mathrm p}\,j_{\mathrm c}'(E_{\mathrm p})}{j_{\mathrm c}(E_{\mathrm p})^2}.
\label{slope}
\end{equation}
A gold current that is falling at the peak makes this slope positive. The maximum of $\rho$ then lies above $E_{\mathrm p}$, and $r_*>r_{\mathrm p}$. For $r_{\mathrm p}<r<r_*$ the potential crosses the peak and comes to rest on the falling flank.

The starting state matters as well. If the pair has been brought above $E_{\mathrm F}$ by a temporary source, it cannot fall back through $E_{\mathrm F}$ as long as the right-hand side of \eqref{motion} is positive there. This requires
\begin{equation}
r>r_{\mathrm h},\qquad r_{\mathrm h}=\frac{j_{\mathrm{pass}}}{j_{\mathrm c}(E_{\mathrm F})}=\rho(E_{\mathrm F})\le r_*.
\label{hold}
\end{equation}
For $r_{\mathrm h}<r<r_*$ the same pair stays passive if it starts passive, and fails to passivate if it starts at $E_0$.

\section*{Persulfate reduction on gold}

To evaluate $j_{\mathrm c}$, let the reaction on gold be
\begin{equation}
\mathrm{S_2O_8^{2-}+2e^-\longrightarrow 2\,SO_4^{2-}} .
\end{equation}
Persulfate of bulk concentration $c_{\mathrm b}$ crosses a stagnant layer of thickness $\delta$ by steady diffusion, with diffusion coefficient $D$. Migration is left out of the model. The reaction is irreversible and first order in the surface concentration $c_{\mathrm s}$, with rate constant $k(E)$. In the steady state supply equals consumption,
\begin{equation}
j_{\mathrm c}=\frac{2FD(c_{\mathrm b}-c_{\mathrm s})}{\delta}=2Fk(E)c_{\mathrm s}.
\label{supply}
\end{equation}
The second equality gives $c_{\mathrm s}=c_{\mathrm b}/(1+k\delta/D)$. Inserting this into $2Fkc_{\mathrm s}$ and taking the reciprocal yields
\begin{equation}
\frac1{j_{\mathrm c}(E)}=\frac{\delta}{2FDc_{\mathrm b}}+\frac1{2Fk(E)c_{\mathrm b}}.
\label{series}
\end{equation}
For the rate constant take the Tafel form with transfer coefficient $\alpha$,
\begin{equation}
k(E)=k_{\mathrm p}\,e^{-(E-E_{\mathrm p})/b},\qquad b=\frac{RT}{\alpha F}.
\label{tafel}
\end{equation}
Here $k_{\mathrm p}$ is the rate constant at the peak potential. With $\kappa=k_{\mathrm p}\delta/D$, the peak threshold becomes
\begin{equation}
r_{\mathrm p}=\frac{j_{\mathrm p}(1+\kappa)}{2Fk_{\mathrm p}c_{\mathrm b}}.
\label{rp}
\end{equation}

\section*{The falling flank}

For the silicon I use a model curve with width $\Delta=E_{\mathrm p}-E_0$ on the active side and width $w$ on the falling side. On the active side
\begin{equation}
j_{\mathrm{Si}}=j_{\mathrm p}\left[1-\frac{(E_{\mathrm p}-E)^2}{\Delta^2}\right],\qquad E_0\le E\le E_{\mathrm p}.
\label{active}
\end{equation}
Above the peak, with $x=(E-E_{\mathrm p})/w$,
\begin{equation}
j_{\mathrm{Si}}=j_{\mathrm p}e^{-x^2/2},\qquad 0\le x\le x_{\mathrm F}=\sqrt{2\ln(j_{\mathrm p}/j_{\mathrm{pass}})},
\label{flank}
\end{equation}
and $j_{\mathrm{Si}}=j_{\mathrm{pass}}$ for $x>x_{\mathrm F}$. The value of $x_{\mathrm F}$ makes the curve continuous. Put $q=w/b$. Multiplying \eqref{flank} by \eqref{series} and using \eqref{rp} gives
\begin{equation}
\rho=r_{\mathrm p}\,e^{-x^2/2}\,\frac{\kappa+e^{qx}}{\kappa+1}.
\label{rhoflank}
\end{equation}
Its logarithmic derivative is
\begin{equation}
\frac{d\ln\rho}{dx}=\frac{q\,e^{qx}}{\kappa+e^{qx}}-x .
\label{logslope}
\end{equation}
This is positive at $x=0$ and negative at $x=q$, because the fraction is smaller than $q$. Its own derivative is $q^2\kappa e^{qx}/(\kappa+e^{qx})^2-1$. Since $4\kappa e^{qx}\le(\kappa+e^{qx})^2$, that derivative is at most $q^2/4-1$, which is negative for $q<2$. For $q<2$ and $q<x_{\mathrm F}$ there is thus one maximum on the flank, at the solution of
\begin{equation}
x_*=\frac{q\,e^{qx_*}}{\kappa+e^{qx_*}},
\label{xstar}
\end{equation}
and the full threshold is
\begin{equation}
r_*=r_{\mathrm p}\,e^{-x_*^2/2}\,\frac{\kappa+e^{qx_*}}{\kappa+1}.
\label{rstar}
\end{equation}

The last fraction equals $1+(e^{qx_*}-1)/(\kappa+1)$ and so does not exceed $e^{qx_*}$. The exponent $qx-x^2/2$ has its maximum $q^2/2$ at $x=q$, which gives
\begin{equation}
r_{\mathrm p}<r_*\le r_{\mathrm p}\,e^{w^2/(2b^2)} .
\label{factor}
\end{equation}
For $\kappa\to\infty$ at fixed $q$ the ratio $r_*/r_{\mathrm p}$ tends to 1: supply then limits the gold current across the whole flank. Neither $q$ nor $\kappa$ contains $c_{\mathrm b}$. If the silicon curve is held fixed while the concentration changes, both thresholds vary as $1/c_{\mathrm b}$.

\section*{Three gold areas in one bath}

Take a model cell of gold on p-type silicon in TMAH at 333 K with 20 mol/m$^3$ of persulfate. The electrochemical parameters below are assumed, so the results belong to the model cell. For the silicon, assume $j_{\mathrm p}=$ 3 mA/cm$^2$, $j_{\mathrm{pass}}=$ 0.02 mA/cm$^2$, $\Delta=$ 500 mV and $w=$ 80 mV. For the gold, assume $D=$ 0.001 mm$^2$/s, $\delta=$ 0.05 mm, $k_{\mathrm p}=$ 0.03 mm/s and $\alpha=$ 0.5.

These give $b=$ 57.4 mV, $q=$ 1.39 and $\kappa=$ 1.50. The flank ends at $x_{\mathrm F}=$ 3.17, which is 253 mV above the peak, so both conditions on $q$ hold. The diffusion-limited current density is 7.72 mA/cm$^2$, but at the peak potential the gold supplies 4.63 mA/cm$^2$, and it is this second value that enters \eqref{peak}. Hence
\begin{center}
$r_{\mathrm p}=$ 0.648.
\end{center}
Solving \eqref{xstar} gives $x_*=$ 1.03, or 82.1 mV above the peak, and \eqref{rstar} gives
\begin{center}
$r_*=$ 0.869.
\end{center}
Complete passivation thus needs 1.34 times the gold area that suffices to cross the peak.

Now compare three area ratios, each starting at $E_0$. The rest potential is the first solution of $\rho(E)=r$ met from below.
\begin{center}
\begin{tabular}{llll}
$r$ & $E-E_{\mathrm p}$ (mV) & $j_{\mathrm{Si}}$ (mA/cm$^2$) & state \\
\hline
0.5 & $-$46.3 & 2.97 & active \\
0.75 & $+$24.6 & 2.86 & on the flank \\
1 & $+$365 & 0.02 & passive
\end{tabular}
\end{center}
The first pair fails \eqref{peak} and stops below the peak. The second satisfies \eqref{peak}, yet it comes to rest on the flank with 95.4 percent of the peak current density still flowing. The third exceeds $r_*$ and reaches the plateau.

The holding threshold \eqref{hold} is $r_{\mathrm h}=$ 0.145, which lies below all three ratios. If you lift either of the first two pairs above $E_{\mathrm F}$ with a temporary source, it stays passive after you disconnect the source.

You can also rescue the second pair through the bath. With its area ratio and the silicon curve held fixed, $r_*\propto1/c_{\mathrm b}$ requires a persulfate concentration above 23.2 mol/m$^3$ for passivation from $E_0$.